# Hartree and exchange-correlation on the grid: test program

```python
# Momentum-space (Ihm-Zunger-Cohen) total energy per cell, Hartree atomic units.
# Direct form: E = T + E_nl + E_loc' + E_H' + E_xc + (N/vol) sum(alpha) + Ewald  (' : no G=0)
# Eigenvalue family: E[a,b,c] = band - int V[n_a] n_b + E_Hxc[n_c] + alpha term + Ewald,
#   band = occupied eigenvalue sum in the potential V[n_in] = V_H + v_xc, a,b,c in {in,out}.
# With n_in = n0 + s d_in, K = dV/dn, d_out = chi0 K d_in, D = d_out - d_in:
#   dE/ds = int n0 K (d_in - d_a) + int V0 (d_c - d_b): zero only for a = in, b = c;
#   for a = in, n_b = n_c = n_in + lam (n_out - n_in): d2E/ds2 = d_in K D + lam^2 D K D.
#   lam = 1 is Kohn-Sham (KS, upper bound), lam = 0 is Harris-Foulkes (HF, either sign).
# Model crystal: gapped on the k mesh used here, but its lowest two bands overlap in energy
#   over the full zone, so it is not an insulator there.
# Two ions, v = -Z erf(r/(sqrt2 rc))/r + C exp(-r^2/2rc^2), one s projector.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.special import erf, erfc
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf.dft import libxc

pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]
cell = np.array([5.0, 5.5, 8.0]); vol = cell.prod()
tau = np.array([[0.5, 0.5, 0.5], [2.0, 1.5, 3.5]])
Z = np.array([1.0, 1.0]); rc = np.array([0.8, 0.6]); C = np.array([-0.5, -1.0])
rp, hnl, ecut = 0.7, 0.5, 6.0            # projector on the first ion
mesh = np.array([13, 15, 19]); npts = int(mesh.prod()); dv = vol / npts
nel = Z.sum()
shape = tuple(int(x) for x in mesh)
M = np.stack(np.meshgrid(*[np.rint(np.fft.fftfreq(n, 1.0 / n)).astype(int) for n in shape],
                         indexing='ij'), -1).reshape(-1, 3)
G = M * 2 * pi / cell; G2 = (G**2).sum(1)
inv_G2 = np.zeros(npts); inv_G2[1:] = 1 / G2[1:]
rgrid = np.stack(np.meshgrid(*[np.arange(n) / n for n in shape], indexing='ij'),
                 -1).reshape(-1, 3) * cell
to_G = lambda f: np.fft.fftn(f.reshape(shape)).ravel() / npts
to_r = lambda f: np.fft.ifftn(f.reshape(shape)).ravel() * npts
dot = lambda f, g: dv * np.sum(f * g)
def images(n):
    return np.array(list(itertools.product(range(-n, n + 1), repeat=3))) * cell

alpha = 2 * pi * Z * rc**2 + C * (2 * pi)**1.5 * rc**3
def form(i, q2):                          # Fourier transform of v_i, q > 0
    return np.exp(-q2 * rc[i]**2 / 2) * (-4 * pi * Z[i] / q2 + C[i] * (2 * pi)**1.5 * rc[i]**3)
beta_r = lambda r: pi**-0.75 * rp**-1.5 * np.exp(-r**2 / (2 * rp**2))
beta_q = lambda q2: (2 * pi)**1.5 * pi**-0.75 * rp**1.5 * np.exp(-q2 * rp**2 / 2)
def radial_ft(f, q):
    return quad(lambda r: 4 * pi * r * r * f(r) * np.sinc(q * r / pi), 0, 15,
                epsabs=1e-12, epsrel=1e-12, limit=200)[0]
for i in range(2):
    short = lambda r: Z[i] * erfc(r / (2**0.5 * rc[i])) / r + C[i] * np.exp(-r * r / (2 * rc[i]**2))
    assert abs(radial_ft(short, 0.0) - alpha[i]) < 1e-9
    for q in (0.7, 2.5):
        assert abs(radial_ft(short, q) - form(i, q * q) - 4 * pi * Z[i] / q**2) < 1e-9
        assert abs(radial_ft(beta_r, q) - beta_q(q * q)) < 1e-9

S = np.exp(-1j * G @ tau.T)
vloc_G = np.zeros(npts, complex)
for i in range(2):
    vloc_G[1:] += S[1:, i] * form(i, G2[1:]) / vol

def ewald(eta):
    e = 2 * pi / vol * np.sum(abs(S @ Z)**2 * np.exp(-G2 / (4 * eta**2)) * inv_G2)
    for i in range(2):
        for j in range(2):
            d = np.linalg.norm(images(5) + tau[j] - tau[i], axis=1); d = d[d > 1e-9]
            e += 0.5 * Z[i] * Z[j] * np.sum(erfc(eta * d) / d)
    return e - eta * (Z**2).sum() / pi**0.5 - pi * nel**2 / (2 * vol * eta**2)
E_ewald = ewald(0.5)
assert abs(E_ewald - ewald(0.4)) < 1e-10
E_alpha = nel * alpha.sum() / vol
const = E_alpha + E_ewald
e_hartree = lambda n: 0.5 * vol * np.sum(4 * pi * abs(to_G(n))**2 * inv_G2)
e_local = lambda n: vol * np.sum(to_G(n).conj() * vloc_G).real
v_hartree = lambda n: to_r(4 * pi * to_G(n) * inv_G2).real
def xc(n):
    exc, vxc, fxc = libxc.eval_xc('LDA,VWN', n, spin=0, deriv=2)[:3]
    return np.ravel(exc), np.ravel(vxc[0]), np.ravel(fxc[0])
e_hxc = lambda n: e_hartree(n) + dot(n, xc(n)[0])
v_hxc = lambda n: v_hartree(n) + xc(n)[1]

# Neutral Gaussian pseudo-atoms: the electrostatic energy is a short-ranged real-space sum.
sig = np.array([1.2, 1.0]); n_atoms = np.zeros(npts); e_real = 0.0
for i in range(2):
    for R in images(3):
        d2 = ((rgrid - tau[i] - R)**2).sum(1)
        n_atoms += Z[i] * (2 * pi * sig[i]**2)**-1.5 * np.exp(-d2 / (2 * sig[i]**2))
    for j in range(2):
        d = np.linalg.norm(images(5) + tau[j] - tau[i], axis=1)
        see, sei = np.hypot(sig[i], sig[j]), np.hypot(sig[i], rc[j])
        e_real += Z[i] * C[j] * (rc[j] / sei)**3 * np.sum(np.exp(-d**2 / (2 * sei**2)))
        d = d[d > 1e-9]
        e_real += Z[i] * Z[j] * np.sum((0.5 + 0.5 * erf(d / (2**0.5 * see))
                                        - erf(d / (2**0.5 * sei))) / d)
        if i == j:
            e_real += Z[i]**2 * (2 / pi)**0.5 * (0.5 / see - 1 / sei)
e_mom = e_hartree(n_atoms) + e_local(n_atoms) + const
assert abs(e_real - e_mom) < 1e-9

kpts = [np.array([0.25, y, z]) * 2 * pi / cell for y in (0.25, -0.25) for z in (0.25, -0.25)]
wk = 0.25; basis = []
for k in kpts:
    q2 = ((G + k)**2).sum(1); idx = np.where(q2 / 2 <= ecut)[0]
    dm = M[idx][:, None, :] - M[idx][None, :, :]
    assert np.all(abs(dm).max((0, 1)) <= mesh // 2)        # grid holds every G - G'
    diff = np.ravel_multi_index(tuple(np.moveaxis(dm % mesh, -1, 0)), shape)
    b = np.exp(-1j * (G[idx] + k) @ tau[0]) * beta_q(q2[idx]) / vol**0.5
    basis.append((idx, q2[idx] / 2, diff, b))
def orbital(idx, c):
    a = np.zeros(npts, complex); a[idx] = c
    return to_r(a) / vol**0.5
density = lambda cs: sum(2 * wk * abs(orbital(bs[0], c))**2 for bs, c in zip(basis, cs))
def solve(v, full=False):
    vG = vloc_G + to_G(v); out = []
    for idx, kin, diff, b in basis:
        H = vG[diff] + np.diag(kin) + hnl * np.outer(b, b.conj())
        out.append(eigh(H) if full else eigh(H, subset_by_index=[0, 0]))
    cs = [u[:, 0] for _, u in out]
    return 2 * wk * sum(e[0] for e, _ in out), cs, density(cs), out
def direct(cs):
    n = density(cs)
    return {'kinetic T': sum(2 * wk * np.sum(bs[1] * abs(c)**2) for bs, c in zip(basis, cs)),
            'nonlocal': sum(2 * wk * hnl * abs(np.vdot(bs[3], c))**2 for bs, c in zip(basis, cs)),
            "local'": e_local(n), "Hartree'": e_hartree(n),
            'xc': vol * np.sum(to_G(n).conj() * to_G(xc(n)[0])).real,
            'alpha term': E_alpha, 'Ewald': E_ewald}
family = lambda band, na, nb, nc: band - dot(v_hxc(na), nb) + e_hxc(nc) + const
def xc_counting(n):
    exc, vxc, _ = xc(n)
    return vol * np.sum(to_G(n).conj() * (to_G(exc) - to_G(vxc))).real
one_density = lambda band, n: band - e_hartree(n) + xc_counting(n) + const

n0 = np.full(npts, nel / vol); hn, hr = [], []
for it in range(80):                                       # Anderson mixing
    res = solve(v_hxc(n0))[2] - n0
    if abs(res).max() < 1e-10:
        break
    hn.append(n0); hr.append(res); hn, hr = hn[-7:], hr[-7:]
    if len(hn) > 1:
        dN, dR = np.diff(hn, axis=0).T, np.diff(hr, axis=0).T
        g = np.linalg.lstsq(dR, res, rcond=None)[0]
        n0, res = n0 - dN @ g, res - dR @ g
    n0 = np.maximum(n0 + 0.5 * res, 1e-8)
assert abs(res).max() < 1e-10
V0 = v_hxc(n0); band0, c0, _, spec = solve(V0, True)
parts = direct(c0); E0 = sum(parts.values()); E_eig = one_density(band0, n0)
gap = min(e[1] for e, _ in spec) - max(e[0] for e, _ in spec)
assert gap > 0.02 and abs(dv * n0.sum() - nel) < 1e-8 and abs(E0 - E_eig) < 1e-8

# Projector overlap by real-space quadrature.
psi = orbital(basis[1][0], c0[1]); ov = 0
for R in images(2):
    x = rgrid + R
    ov += dv * np.sum(beta_r(np.linalg.norm(x - tau[0], axis=1)) * psi * np.exp(1j * x @ kpts[1]))
assert abs(ov - np.vdot(basis[1][3], c0[1])) < 1e-9

# Screened Coulomb tails, all G = 0 terms kept, ions summed directly, kappa -> 0.
def screened(kap):
    nG = to_G(n0); yk = 4 * pi / (G2 + kap**2)
    v = vloc_G + (S @ Z) * (4 * pi * inv_G2 - yk) / vol; v[0] += alpha.sum() / vol
    e = 0.5 * vol * np.sum(yk * abs(nG)**2) + vol * np.sum(nG.conj() * v).real
    ax = [np.arange(-int(33 / kap / a) - 1, int(33 / kap / a) + 2) * a for a in cell]
    for i in range(2):
        for j in range(2):
            t = tau[j] - tau[i]
            d = np.sqrt((ax[0][:, None, None] + t[0])**2 + (ax[1][None, :, None] + t[1])**2
                        + (ax[2][None, None, :] + t[2])**2).ravel()
            d = d[d > 1e-9]
            e += 0.5 * Z[i] * Z[j] * np.sum(np.exp(-kap * d) / d)
    return e - 0.5 * kap * (Z**2).sum()
kaps = np.array([0.10, 0.14, 0.18, 0.22, 0.26])
e_limit = np.polyfit(kaps**2, [screened(k) for k in kaps], 4)[-1]
e_stat = e_hartree(n0) + e_local(n0) + const
assert abs(e_limit - e_stat) < 1e-6

# The self-consistent orbitals minimize the direct form.
rng = np.random.default_rng(1)
dirs = [rng.normal(size=len(c)) + 1j * rng.normal(size=len(c)) for c in c0]
def moved(t):
    cs = [c + t * d / np.linalg.norm(d) for c, d in zip(c0, dirs)]
    return sum(direct([c / np.linalg.norm(c) for c in cs]).values()) - E0
up, dn = moved(1e-3), moved(-1e-3)
assert up > 0 and dn > 0 and abs(up - dn) < 0.02 * (up + dn)

_, vxc0, fxc0 = xc(n0)
kernel = lambda d: v_hartree(d) + fxc0 * d
def chi0(v):                                               # sum over empty states
    vG = to_G(v); out = np.zeros(npts)
    for (idx, _, diff, _), (e, u) in zip(basis, spec):
        dc = u[:, 1:] @ ((u[:, 1:].conj().T @ (vG[diff] @ u[:, 0])) / (e[0] - e[1:]))
        out += 4 * wk * (orbital(idx, u[:, 0]).conj() * orbital(idx, dc)).real
    return out
def direction(m):
    g = np.cos(rgrid @ (np.array(m) * 2 * pi / cell))
    return n0 * (g - dot(n0, g) / (dv * n0.sum()))
combos = list(itertools.product('io', repeat=3)); lams = (0.0, 0.5, 1.0)
def energies(n_in):
    band, cs, n_out, _ = solve(v_hxc(n_in)); n = {'i': n_in, 'o': n_out}
    E = {c: family(band, *[n[x] for x in c]) for c in combos}
    for lam in lams:
        mix = n_in + lam * (n_out - n_in); E[lam] = family(band, n_in, mix, mix)
    assert abs(E[tuple('ioo')] - sum(direct(cs).values())) < 1e-10
    assert E[tuple('ioo')] > E0 - 1e-10
    assert abs(E[tuple('iii')] - one_density(band, n_in)) < 1e-10
    assert abs(E[tuple('ooo')] - one_density(band, n_out)) < 1e-10
    return E, n_out
h = 0.01
d1 = lambda f: (8 * (f[1] - f[-1]) - f[2] + f[-2]) / (12 * h)
d2 = lambda f: (16 * (f[1] + f[-1]) - f[2] - f[-2] - 30 * f[0]) / (12 * h * h)

print(f"cell {cell} bohr, volume {vol:.1f} bohr^3, electrons {nel:.0f}")
for i in range(2):
    print(f"ion {i+1}: tau {tau[i]} bohr, Z {Z[i]:.0f}, rc {rc[i]} bohr, C {C[i]} Ha, alpha {alpha[i]:.6f} Ha bohr^3")
print(f"projector on ion 1: radius {rp} bohr, strength {hnl} Ha")
print(f"cutoff {ecut} Ha, grid {shape}, plane waves per k {[len(b[0]) for b in basis]}, k weight {wk}")
print(f"pseudo-atom widths {sig} bohr: real space {e_real:.9f} Ha, momentum space {e_mom:.9f} Ha")
print(f"kappa {kaps} 1/bohr: limit {e_limit:.8f} Ha, momentum space {e_stat:.8f} Ha")
print(f"divergent piece 2 pi N^2/(vol kappa^2) at kappa 0.10: {2*pi*nel**2/(vol*kaps[0]**2):.5f} Ha")
print("occupied eigenvalues (Ha): " + " ".join(f"{e[0]:.6f}" for e, _ in spec))
print(f"gap on the mesh {gap:.5f} Ha; density min {n0.min():.5f}, max {n0.max():.5f} bohr^-3")
for key, val in parts.items():
    print(f"{key}: {val:.8f} Ha")
print(f"direct total E0: {E0:.8f} Ha = {E0*EV:.5f} eV")
print(f"band sum {band0:.8f} Ha, int v_xc n {dot(vxc0, n0):.8f} Ha, E_xc - int v_xc n {xc_counting(n0):.8f} Ha")
print(f"eigenvalue-sum total: {E_eig:.8f} Ha")
print(f"random orbital step +-0.001: rise {up:.4e}, {dn:.4e} Ha")
shift = 0.3; v_in = v_hxc(n_atoms) + shift
band_s, _, n_s, _ = solve(v_in); E_ref = energies(n_atoms)[0]
assert abs(band_s - dot(v_in, n_atoms) + e_hxc(n_atoms) + const - E_ref[0.0]) < 1e-9
assert abs(band_s - dot(v_in, n_s) + e_hxc(n_s) + const - E_ref[1.0]) < 1e-9
print(f"shift of V_in by {shift} Ha moves band sum by {band_s - solve(v_in - shift)[0]:.6f} Ha")

curv = {}
for name, m in (('long', (0, 0, 1)), ('short', (4, 0, 0))):
    d_in = direction(m); d_out = chi0(kernel(d_in)); D = d_out - d_in
    steps = range(-2, 3); runs = {s: energies(n0 + s * h * d_in) for s in steps}
    assert abs(d1({s: e_hxc(n0 + s * h * d_in) for s in steps}) - dot(V0, d_in)) < 1e-8
    assert abs(d1({s: v_hxc(n0 + s * h * d_in) for s in steps}) - kernel(d_in)).max() < 1e-7
    assert abs(d1({s: runs[s][1] for s in steps}) - d_out).max() < 1e-7
    print(f"{name} wave, index {m}, |Q| {np.linalg.norm(np.array(m)*2*pi/cell):.4f} 1/bohr, step {h}")
    d = {'i': d_in, 'o': d_out}
    for c in combos:
        num = d1({s: runs[s][0][c] for s in steps})
        pred = dot(n0, kernel(d_in - d[c[0]])) + dot(V0, d[c[2]] - d[c[1]])
        assert abs(num - pred) < 1e-6
        if c == tuple('oio'):
            assert abs(num - dot(vxc0 - n0 * fxc0, D)) < 1e-6
        if name == 'long':
            assert (abs(num) < 1e-6) if (c[0] == 'i' and c[1] == c[2]) else (abs(num) > 1e-4)
            print(f"  slope abc={''.join(c)}: numerical {num:+.7f} Ha, formula {pred:+.7f} Ha")
    a, b = dot(d_in, kernel(D)), dot(D, kernel(D))
    print(f"  d_in K d_in {dot(d_in, kernel(d_in)):+.6f}, d_in K D {a:+.6f}, D K D {b:+.6f} Ha")
    for lam in lams:
        num = d2({s: runs[s][0][lam] for s in steps}); curv[name, lam] = num
        assert abs(d1({s: runs[s][0][lam] for s in steps})) < 1e-6
        assert abs(num - a - lam**2 * b) < 1e-6
        print(f"  curvature lam={lam}: numerical {num:+.7f} Ha, formula {a + lam**2*b:+.7f} Ha")
    assert abs(curv[name, 1.0] - dot(d_out, kernel(D))) < 1e-6 and curv[name, 1.0] > 0
assert curv['long', 0.0] < -1e-3 and curv['short', 0.0] > 1e-3

def row(label, E):
    print(f"{label}: KS {1e3*(E[1.0]-E0):+.5f}, HF {1e3*(E[0.0]-E0):+.5f}, all-out {1e3*(E[tuple('ooo')]-E0):+.5f} mHa")
print("errors E - E0, long-wave scan")
for s in (0.2, 0.1, 0.05):
    row(f"  s={s}", energies(n0 + s * direction((0, 0, 1)))[0])
mixing = 0.5
print(f"errors E - E0, linear mixing {mixing} from the pseudo-atom density")
n_in = n_atoms.copy()
for it in range(1, 6):
    E, n_out = energies(n_in); row(f"  iteration {it}", E)
    n_in = n_in + mixing * (n_out - n_in)
print("all good")
```

Output:

```
cell [5.  5.5 8. ] bohr, volume 220.0 bohr^3, electrons 2
ion 1: tau [0.5 0.5 0.5] bohr, Z 1, rc 0.8 bohr, C -0.5 Ha, alpha -0.010662 Ha bohr^3
ion 2: tau [2.  1.5 3.5] bohr, Z 1, rc 0.6 bohr, C -1.0 Ha, alpha -1.139969 Ha bohr^3
projector on ion 1: radius 0.7 bohr, strength 0.5 Ha
cutoff 6.0 Ha, grid (13, 15, 19), plane waves per k [155, 155, 155, 155], k weight 0.25
pseudo-atom widths [1.2 1. ] bohr: real space -0.952665590 Ha, momentum space -0.952665590 Ha
kappa [0.1  0.14 0.18 0.22 0.26] 1/bohr: limit -0.88115501 Ha, momentum space -0.88115500 Ha
divergent piece 2 pi N^2/(vol kappa^2) at kappa 0.10: 11.42397 Ha
occupied eigenvalues (Ha): -0.149408 -0.149006 -0.149094 -0.148881
gap on the mesh 0.16384 Ha; density min 0.00187, max 0.10189 bohr^-3
kinetic T: 0.43573306 Ha
nonlocal: 0.04619242 Ha
local': -0.43385525 Ha
Hartree': 0.12231849 Ha
xc: -0.45356237 Ha
alpha term: -0.01046028 Ha
Ewald: -0.55915797 Ha
direct total E0: -0.85279189 Ha = -23.20565 eV
band sum -0.29819479 Ha, int v_xc n -0.59090201 Ha, E_xc - int v_xc n 0.13733964 Ha
eigenvalue-sum total: -0.85279189 Ha
random orbital step +-0.001: rise 7.1048e-06, 7.1049e-06 Ha
shift of V_in by 0.3 Ha moves band sum by 0.600000 Ha
long wave, index (0, 0, 1), |Q| 0.7854 1/bohr, step 0.01
  slope abc=iii: numerical +0.0000000 Ha, formula +0.0000000 Ha
  slope abc=iio: numerical +0.1739231 Ha, formula +0.1739231 Ha
  slope abc=ioi: numerical -0.1739231 Ha, formula -0.1739231 Ha
  slope abc=ioo: numerical -0.0000000 Ha, formula +0.0000000 Ha
  slope abc=oii: numerical -0.2832428 Ha, formula -0.2832428 Ha
  slope abc=oio: numerical -0.1093196 Ha, formula -0.1093196 Ha
  slope abc=ooi: numerical -0.4571659 Ha, formula -0.4571659 Ha
  slope abc=ooo: numerical -0.2832428 Ha, formula -0.2832428 Ha
  d_in K d_in +0.113589, d_in K D -0.246650, D K D +0.537134 Ha
  curvature lam=0.0: numerical -0.2466495 Ha, formula -0.2466495 Ha
  curvature lam=0.5: numerical -0.1123661 Ha, formula -0.1123661 Ha
  curvature lam=1.0: numerical +0.2904844 Ha, formula +0.2904844 Ha
short wave, index (4, 0, 0), |Q| 5.0265 1/bohr, step 0.01
  d_in K d_in -0.078810, d_in K D +0.078803, D K D -0.078790 Ha
  curvature lam=0.0: numerical +0.0788026 Ha, formula +0.0788026 Ha
  curvature lam=0.5: numerical +0.0591051 Ha, formula +0.0591051 Ha
  curvature lam=1.0: numerical +0.0000125 Ha, formula +0.0000125 Ha
errors E - E0, long-wave scan
  s=0.2: KS +5.14144, HF -4.85649, all-out -59.63122 mHa
  s=0.1: KS +1.37350, HF -1.22625, all-out -29.18969 mHa
  s=0.05: KS +0.35363, HF -0.30761, all-out -14.39364 mHa
errors E - E0, linear mixing 0.5 from the pseudo-atom density
  iteration 1: KS +30.84702, HF -34.05967, all-out -167.48663 mHa
  iteration 2: KS +0.14195, HF +1.55702, all-out +8.23347 mHa
  iteration 3: KS +0.04061, HF +0.52838, all-out +6.07118 mHa
  iteration 4: KS +0.01108, HF +0.17220, all-out +2.15477 mHa
  iteration 5: KS +0.00339, HF +0.05326, all-out +0.91026 mHa
all good
```
